Fluctuation-induced switching on a small catalyst facet

PROBLEM

A facet of a platinum field-emitter tip is modelled as N = 300 equivalent sites, of which n carry an adsorbed species A. The coverage is x = n/N and the vacant fraction is v = 1 − x. Three events change n, each by one:

• A adsorbs from the gas on a vacant site, with rate constant a per vacant site.
• A desorbs, with rate constant d per adsorbed A.
• A gas molecule B, which needs two vacant sites, reacts with one adsorbed A. The product leaves at once and no B stays on the surface. The rate per adsorbed A is r v².

The facet is taken as well mixed, so that the rates depend on n alone:

gain: N w₊(x), with w₊ = a(1 − x)
loss: N w₋(x), with w₋ = x[d + r(1 − x)²]

The rate constants are assumed parameters of the model: d = 100 s⁻¹ and r = 10000 s⁻¹. The adsorption constant a is set by the gas pressure of A and can be tuned.

(a) Find the value a_s at which the two stable coverages are stochastically equistable. This means that the ratio of their probabilities neither grows nor shrinks exponentially with N.
(b) Find the mean switching times in both directions at a = a_s.
(c) Repeat (b) for a facet of 200 sites.
(d) On an extended surface with the same local kinetics, A also diffuses with a constant diffusion coefficient D. Find the value a_f at which a planar front between the two states stands still, and compare the two states on the 300-site facet at a = a_f.


SOLUTION

Step 1. Stationary distribution

A one-step chain with closed ends has no net probability flow in its stationary state:

N w₊((n−1)/N) P(n−1) = N w₋(n/N) P(n)

Repeated use gives ln P(n) as a sum of ln[w₊((k−1)/N)/w₋(k/N)] over k. For large N, and between interior points, the trapezoidal rule turns the sum into an integral plus end terms:

P(n) ≈ C exp[−NΦ(x)] / √[w₊(x) w₋(x)]
Φ′(x) = ln[w₋(x)/w₊(x)]

C is a constant. Φ is stationary where w₊ = w₋, which is also where the deterministic rate dx/dt = w₊ − w₋ vanishes. Minima of Φ are the stable coverages x_s, and the maximum between them is the unstable coverage x_u.

Step 2. Mean switching time

Let T(n) be the mean time to go from n to n + 1 for the first time, and write W± = N w±. The chain waits 1/(W₊ + W₋) on average. It then steps up, or it steps down and has to return first. Collecting terms gives

W₊(n) T(n) = 1 + W₋(n) T(n−1)

With the balance of step 1, the solution is

T(n) = S(n) / [W₊(n) P(n)], where S(n) = P(0) + … + P(n)

The switching time τ from a lower stable state x_s to the upper one is the sum of T(n) over the path. When the barrier N[Φ(x_u) − Φ(x_s)] is large, the sum is dominated by n near N x_u, where P is smallest. There S(n) is the whole weight of the well around x_s. Both factors become Gaussian integrals, with a sum over n replaced by N∫dx:

S ≈ N C exp[−NΦ(x_s)] √{2π/[NΦ″(x_s)]} / w₊(x_s)

Σ 1/[W₊P] ≈ (1/C) exp[NΦ(x_u)] √{2π/[N|Φ″(x_u)|]}

In the second line the factor w₊/√(w₊w₋) equals 1 at x_u. The product is

τ = 2π exp{N[Φ(x_u) − Φ(x_s)]} / {w₊(x_s) √[Φ″(x_s)|Φ″(x_u)|]}

Φ has no unit and w₊ is in s⁻¹, so τ is in s. For a downward switch, count vacancies instead of adsorbed A. This exchanges w₊ and w₋, which are equal at x_s and x_u, so the same formula holds.

Step 3. Stationary coverages

Write α = a/r and β = d/r = 0.0100. The condition w₊ = w₋ becomes

v³ − v² + (α + β)v − β = 0

The three roots add up to 1 and their product is β. If u denotes the middle root, then

α = (1 − u)(u + β/u)
v = (1 − u)/2 ∓ √[(1 − u)²/4 − β/u]

The minus sign gives the A-rich state v_r and the plus sign gives the open state v_o. One number u thus fixes α and both stable states.

Step 4. The function Φ for this model

Because v = 1 − x, the derivative changes sign:

dΦ/dv = ln(w₊/w₋) = ln α + ln v − ln(1 − v) − ln(β + v²)

Integration, with Φ = 0 at v = 0, gives

Φ = v ln α + v ln v + (1 − v) ln(1 − v) − v ln(β + v²) + 2v − 2√β arctan(v/√β)

The second derivative is the same with respect to x and v:

Φ″ = 1/v + 1/(1 − v) − 2v/(β + v²)

Step 5. Part (a): stochastic equistability

The weight of each well is proportional to exp(−NΦ) at its minimum, apart from a prefactor independent of N. The exponential dependence of the ratio on N therefore disappears when Φ(v_r) = Φ(v_o), or

∫ ln(w₊/w₋) dx = 0, taken between the two stable coverages

Inserting the roots of step 3 leaves one equation for u. Its numerical solution is u = 0.2837, hence α = 0.2285 and

a_s = α r = 2285 s⁻¹

The three stationary states at this setting are:

A-rich: x = 0.947, w₊ = 121 s⁻¹, Φ″ = 11.6
unstable: x = 0.716, w₊ = 648 s⁻¹, Φ″ = −1.35
open: x = 0.337, w₊ = 1520 s⁻¹, Φ″ = 1.53

Step 6. Part (b): switching times at a_s

Both states see the same difference ΔΦ = Φ(x_u) − Φ(x_s) = 0.0334. For N = 300 the exponent is N ΔΦ = 10.0.

A-rich → open:
τ_r = 2π exp(10.0) / [121 s⁻¹ × √(11.6 × 1.35)] = 293 s

Open → A-rich:
τ_o = 2π exp(10.0) / [1520 s⁻¹ × √(1.53 × 1.35)] = 64.7 s

These products use the unrounded values. The two times differ although the exponents agree. Their ratio τ_r/τ_o = 4.53 comes from the prefactors and does not depend on N. Equistability in the sense of part (a) thus fixes equal exponents, not equal times.

Step 7. Part (c): the smaller facet

The prefactor of τ contains no N. Going from 300 to 200 sites at the same a divides both times by

exp[(300 − 200) ΔΦ] = 28.2

The results are τ_r = 10.4 s and τ_o = 2.30 s.

Step 8. Numerical check of the times

The Gaussian integrals can be avoided by diagonalising the chain itself. Make a state next to the target well absorbing. The survival probability then decays at late times as exp(−λt), where λ is the smallest eigenvalue of a symmetric matrix. Its diagonal holds the total rate of leaving each state. Its entries between neighbouring states are −√(forward rate × backward rate).

For the A-rich state on 300 sites, with absorption at 200 vacancies, 1/λ = 301 s. The formula gave 293 s.

For the open state on 200 sites, with absorption at 189 adsorbed A, 1/λ = 2.49 s. The formula gave 2.30 s.

Step 9. Part (d): the standing front

On the extended surface, let the coverage obey

∂x/∂t = w₊ − w₋ + D ∂²x/∂z²

Put the A-rich state at z → −∞ and the open state at z → +∞, and let the front move with velocity c. In the moving frame D x″ + c x′ + w₊ − w₋ = 0. Multiplying by x′ and integrating over z removes the diffusion term, since x′ vanishes at both ends:

c ∫ (x′)² dz = ∫ (w₊ − w₋) dx, from x_o to x_r

The front stands still when the integral on the right is zero. This integral weighs the difference of the rates, whereas step 5 weighs the logarithm of their ratio.

Here w₊ − w₋ = r(v − v_r)(v − u)(v − v_o), and

∫ (v − v_r)(v − u)(v − v_o) dv = (v_o − v_r)³(2u − v_r − v_o)/12, from v_r to v_o

It vanishes when u lies midway between v_r and v_o. Since the roots add up to 1, u = 1/3. The relation between α and u then gives

a_f = 2r/9 + 2d = 2422 s⁻¹

This is larger than a_s = 2285 s⁻¹.

At a = a_f the facet is not balanced: Φ(x_o) − Φ(x_r) = 0.0346. The ratio of the two well weights, from the expression for S in step 2, is

P_r/P_o = {w₊(x_o)√Φ″(x_o) / [w₊(x_r)√Φ″(x_r)]} exp{N[Φ(x_o) − Φ(x_r)]} = 1.13 × 10⁵

A front that stands still on the extended surface therefore corresponds, on the 300-site facet, to a strong preference for the A-rich state.

Step 10. Between the two conditions

Take a_s < a < a_f. Raising a at fixed d and r changes the two criteria as follows:

d[Φ(x_o) − Φ(x_r)]/d ln a = v_o − v_r > 0
d[∫ (w₊ − w₋) dx]/da = ∫ (1 − x) dx > 0

The moving end points add nothing, because Φ′ and w₊ − w₋ vanish there. In this interval Φ(x_r) is thus below Φ(x_o), while the front integral is still negative and c < 0. The open state invades the A-rich state on the extended surface, yet on a well-mixed facet the A-rich state is exponentially favoured as N grows.


RESULT

a_s = 2285 s⁻¹ (equistable facet)
a_f = 2422 s⁻¹ (standing front)
300 sites at a_s: τ_r = 293 s, τ_o = 64.7 s
200 sites at a_s: τ_r = 10.4 s, τ_o = 2.30 s

The numbers belong to the model with the assumed d and r. The formula for τ rests on single steps in n, rates that depend on n alone, large N and a large barrier N ΔΦ.